# The Scott function of the Chandrasekhar operator compared with Dirac-Furry

## Setting

The hydrogenic operators below are written in units \(\hbar=m=c=1\), with \(\gamma=Z\alpha\), \(e=\sqrt{1+p^2}\) and \(T=e-1\). Compare, for a point nucleus,

\[
h_S=\frac{p^2}{2}-\frac{\gamma}{r},\qquad h_C=T-\frac{\gamma}{r},
\]

each with two spin states, and the positive levels \(\varepsilon\) of the Dirac-Coulomb operator \(D\), which are the one-electron levels in the Furry picture. Let \(x>0\) be a binding energy (\(x=1-\varepsilon\) for Dirac). For either relativistic model define

\[
s(\gamma)=\gamma^{-2}\sum\,(x_{\rm rel}-x_S),
\]

over all states with their degeneracy, paired by quantum numbers. Take as given that at fixed \(\gamma\) the ground-state energy of a large neutral atom has the term \((\tfrac12-s)Z^2\) hartree after the Thomas-Fermi term. Call \(S=\tfrac12-s\) the Scott coefficient. Let \(0<\gamma<2/\pi\).

## (a) Does the sum over partial waves converge for \(h_C\)? How may it be regularized?

**Answer.** Since \(p^2=(1+T)^2-1=2T+T^2\), we have \(p^2/2-T=T^2/2\ge0\), so \(x_C\ge x_S\). Fix \(l\ge1\), one \(m\) and one spin, and put \(\lambda=l+\tfrac12\). In a normalized eigenstate \(T\psi=(\gamma/r-x)\psi\), and \(\langle\gamma/r\rangle=x+\langle T\rangle\ge x\), so

\[
\|T\psi\|^2=\gamma^2\langle r^{-2}\rangle-2x\langle\gamma/r\rangle+x^2\le\gamma^2\langle r^{-2}\rangle .
\]

Scaling \(r\) gives the virial theorem \(\langle\gamma/r\rangle=\langle p^2/e\rangle\). Hence \(x=\langle p^2/e-T\rangle=\langle T/e\rangle\), and

\[
\langle T\rangle=\langle T/e\rangle+\langle T^2/e\rangle\le x+\gamma^2\langle r^{-2}\rangle .
\]

Hardy's inequality gives \(\lambda^2\langle r^{-2}\rangle\le\langle p^2\rangle=\|T\psi\|^2+2\langle T\rangle\le 2x+3\gamma^2\langle r^{-2}\rangle\), so \(\langle r^{-2}\rangle\le 2x/(\lambda^2-3\gamma^2)\). Using the eigenstates of \(h_C\) as trial states for \(h_S\),

\[
\Delta_l=\sum_n(x_C-x_S)\le\tfrac12\sum_n\|T\psi_n\|^2\le\eta\sum_n x_C,\qquad \eta=\frac{\gamma^2}{\lambda^2-3\gamma^2}<1 .
\]

With \(\sum x_C=\sum x_S+\Delta_l\) (first for finitely many levels, then in the limit),

\[
\Delta_l\le\frac{\eta}{1-\eta}\sum_{n>l}\frac{\gamma^2}{2n^2}.
\]

This falls as \(l^{-3}\); the weight \(2(2l+1)\) leaves a convergent sum. For \(l=0\), finiteness is supported by the Rydberg law in (b), not by this bound.

A cutoff \(\mu>0\) makes each trace finite: \(F(\mu)=\sum[(x_{\rm rel}-\mu)_+-(x_S-\mu)_+]\). Each term is at most \(|x_{\rm rel}-x_S|\) in size and tends to \(x_{\rm rel}-x_S\). For Dirac, the level formula in (b) makes \(x_{\rm rel}-x_S\) of order \(\gamma^4/(n^3k)\) with \(k=j+\tfrac12\le n\), and there are at most \(4k\) states for each \(n,k\). The sum therefore converges absolutely, and dominated convergence gives \(F\to\gamma^2s\). For \(h_C\) the terms are nonnegative, and Fatou's lemma gives the same limit even if the sum were infinite.

## (b) Reduce the problem to partial waves and describe the computation.

**Answer.** Write \(\psi(\mathbf p)=p^{-3/2}g(t)Y_{lm}\) with \(t=\ln p\); then \(\|\psi\|^2=\int|g|^2dt\). To find how \(1/r\) acts, start from the Fourier pair

\[
r^lY_{lm}e^{-\sigma r^2/2}\;\to\;(-i)^l\sigma^{-l-3/2}p^lY_{lm}e^{-p^2/2\sigma}.
\]

Multiply by \(\sigma^{(l+a)/2-1}\) and integrate over \(\sigma\). The result is \(r^{-a}Y_{lm}\to(-i)^lC_a\,p^{a-3}Y_{lm}\), with

\[
C_a=2^{3/2-a}\,\frac{\Gamma(\frac{l+3-a}{2})}{\Gamma(\frac{l+a}{2})}.
\]

Since \(1/r\) turns \(r^{-a}\) into \(r^{-a-1}\), it maps \(p^{a-3}\) to \((C_{a+1}/C_a)p^{a-2}\). Setting \(a=1+ik\), this says \(1/r=p^{1/2}K_lp^{1/2}\), where \(K_l\) is a convolution in \(t\) with symbol

\[
\widehat K_l(k)=\frac12\left|\frac{\Gamma(\frac{l+1+ik}{2})}{\Gamma(\frac{l+2+ik}{2})}\right|^2 .
\]

Its largest value, at \(l=k=0\), is \(\pi/2\). Thus \(e-\gamma/r>p^{1/2}(1-\gamma K_l)p^{1/2}\ge0\) for \(\gamma<2/\pi\). Above this coupling, states scaled to high momentum make \(h_C\) unbounded below.

Expand \(g\) in sinc functions of \(t\). With \(f=e^{1/2}g\) the eigenvalue equation is

\[
\bigl(1-\gamma\,e^{-1/2}p^{1/2}K_lp^{1/2}e^{-1/2}\bigr)f=\varepsilon\,e^{-1}f ,
\]

which stays well conditioned at large \(p\). Eight levels were computed for each \(l\le6\).

For Rydberg tails, the classical relation \(p^2=(\varepsilon+\gamma/r)^2-1\) suggests

\[
\nu=\frac{\gamma\varepsilon}{\sqrt{1-\varepsilon^2}}=n-\delta_l,\qquad x=1-\frac1{\sqrt{1+\gamma^2/\nu^2}},
\]

with \(\delta_l\) smooth in \(1/n^2\). This smoothness is a numerical assumption: a fit to five levels predicts the next defect within \(1.4\times10^{-6}\) at \(Z=80\). It gives \(x_C-x_S\sim n^{-3}\), a summable tail.

For \(l>6\) the Klein-Gordon equation replaces \(h_C\). Its term \(-\gamma^2/r^2\) changes \(\lambda\) to \(\sqrt{\lambda^2-\gamma^2}\), so \(\nu=n-\lambda+\sqrt{\lambda^2-\gamma^2}\). The Dirac spectrum has the same form with \(\lambda\) replaced by \(k=j+\tfrac12\); this standard formula was tested by diagonalizing \(D\) for \(k=1\).

## (c) Find both Scott shifts at order \(\gamma^2\).

**Answer.** To this order \(h_C=h_S-p^4/8\). On a hydrogenic state \(p^2\psi/2=(\gamma/r-\gamma^2/2n^2)\psi\). Differentiating \(E=-\gamma^2/2n^2\) with respect to \(\gamma\) and to \(l\) at fixed radial number gives \(\langle1/r\rangle=\gamma/n^2\) and \(\langle r^{-2}\rangle=\gamma^2/(n^3\lambda)\). Therefore

\[
\frac{\langle p^4\rangle}{8}=\frac12\left[\frac{\gamma^4}{n^3\lambda}-\frac{\gamma^4}{n^4}+\frac{\gamma^4}{4n^4}\right]
=\frac{\gamma^4}{2n^4}\left(\frac n\lambda-\frac34\right).
\]

The weight is \(2(2l+1)=4\lambda\), and a shell has \(2n^2\) states. The bracket sums to \(4n^2-\tfrac32n^2=\tfrac52n^2\), so a shell adds \(5\gamma^2/(4n^2)\) to \(s\).

For Dirac, \(\nu=n-\gamma^2/2k+\dots\), and

\[
x=\frac{\gamma^2}{2\nu^2}-\frac{3\gamma^4}{8\nu^4}+\dots=\frac{\gamma^2}{2n^2}+\frac{\gamma^4}{2n^4}\left(\frac nk-\frac34\right)+\dots
\]

Each \(k<n\) occurs for two values of \(l\), and \(k=n\) for one, each with \(2k\) states. Now \(\sum(n/k)\) over the shell is \(2n\cdot n+2n(n-1)=4n^2-2n\), and the bracket sums to \(\tfrac52n^2-2n\). Summing over shells,

\[
s_C\simeq\tfrac54\zeta(2)\gamma^2,\qquad s_D\simeq\left[\tfrac54\zeta(2)-\zeta(3)\right]\gamma^2,\qquad S_D-S_C\simeq\zeta(3)\gamma^2 .
\]

The coefficients are 2.0562, 0.8541 and 1.2021. Physically, spin-orbit coupling cancels in the trace over the spin states of each \(l\). What remains is the Darwin repulsion \(\tfrac{\pi\gamma}{2}|\psi(0)|^2=\gamma^4/(2n^3)\) of the two \(ns\) states, which \(h_C\) lacks.

At large \(l\), replacing the sums over \(n>l\) by integrals from \(\lambda\) gives the contribution of one \(l\):

\[
4\lambda\,\frac{\gamma^2}{2}\left(\frac1{2\lambda^3}-\frac1{4\lambda^3}\right)=\frac{\gamma^2}{2\lambda^2}.
\]

## (d) Why is the next term of \(s_C\) odd in \(\gamma\), and what is it?

**Answer.** An \(s\) state has \(\psi(p)\sim p^{-4}\), so \(\langle p^6\rangle\sim\int p^2\,p^{-8}\,p^6\,dp\) diverges linearly. The expansion fails at \(p\sim1\), where two successive Coulomb scatterings act as a contact coupling \(G\delta(\mathbf r)\). At threshold the propagator is \(-1/T=-(e+1)/q^2\). Remove the Schrödinger part \(-2/q^2\) and the single \(p^4\) insertion

\[
\left(-\frac2{q^2}\right)\left(-\frac{q^4}8\right)\left(-\frac2{q^2}\right)=-\frac12 ,
\]

both already counted. The remainder is

\[
\frac12-\frac{e-1}{q^2}=\frac{(e-1)^2}{2q^2},
\]

because \((e-1)^2=q^2+2-2e\). With \(e-1=q^2/(e+1)\),

\[
G=\int\frac{d^3q}{(2\pi)^3}\left(\frac{4\pi\gamma}{q^2}\right)^2\frac{(e-1)^2}{2q^2}
=4\gamma^2\int_0^\infty\frac{dq}{(1+e)^2}.
\]

Put \(q=\sinh\theta\) and \(u=\tanh(\theta/2)\). The integral becomes \(\int_0^1\tfrac12(1+u^2)du=\tfrac23\), so \(G=8\gamma^2/3\). Multiplying by \(|\psi_{ns}(0)|^2=\gamma^3/(\pi n^3)\) raises each \(ns\) level by \(8\gamma^5/(3\pi n^3)\). With two spins,

\[
s_C=\tfrac54\zeta(2)\gamma^2-\frac{16}{3\pi}\zeta(3)\gamma^3+\dots
\]

The Dirac levels depend on \(\gamma^2\) alone and have no such term. This is a leading-order matching argument. Extrapolation of computed 1s levels gives 0.8498 for the coefficient \(8/(3\pi)=0.8488\). At \(\gamma=0.01\), \((s_C-s_D)/[\zeta(3)\gamma^2]\) is 0.9842, against \(1-16\gamma/(3\pi)=0.9830\).

## (e) Prove the order of the two Scott coefficients for all \(0<\gamma<2/\pi\).

**Answer.** The Brown-Ravenhall operator \(h_{BR}\), which is \(D-1\) restricted to free positive-energy spinors, lies between the two models.

*Chandrasekhar and Brown-Ravenhall.* A free positive-energy spinor is \((A\varphi,B\varphi)\), with

\[
A=\sqrt{\frac{e+1}{2e}},\qquad B=\frac{\boldsymbol\sigma\cdot\mathbf p}{\sqrt{2e(e+1)}},\qquad A^2+B^2=1 .
\]

Both commute with \(T\), so \(h_{BR}=Ah_CA+Bh_CB\). Let \(P_\mu\) project on \(h_{BR}<-\mu\), and let \(\rho_\mu=AP_\mu A+BP_\mu B\). Then \(0\le\rho_\mu\le A^2+B^2=1\). Writing \((\cdot)_-\) for the size of the negative part,

\[
\mathrm{Tr}(h_{BR}+\mu)_-=-\mathrm{Tr}\,\rho_\mu(h_C+\mu)\le\mathrm{Tr}(h_C+\mu)_- .
\]

*Brown-Ravenhall and Dirac.* Let \(V=\gamma/r\) have blocks \(V_{\pm\pm}\) in the free positive and negative subspaces, and let \(b=h_{BR}+1\). By (b), \(b=A(e-V)A+B(e-V)B>0\). For \(\varepsilon>-1\), eliminating the negative component from \((D-\varepsilon)\Psi=0\) leaves \(\Sigma(\varepsilon)\Psi_+=0\), where

\[
\Sigma(\varepsilon)=b-\varepsilon+V_{+-}(e+V_{--}+\varepsilon)^{-1}V_{-+}\ge b-\varepsilon .
\]

For \(-1<\varepsilon\le0\), \(\Sigma>0\), so no Dirac level lies there. As \(\varepsilon\) rises from 0 towards 1, the eigenvalues of \(\Sigma\) decrease strictly, and each passage through zero is a Dirac level. The number of Dirac levels in \((0,\varepsilon)\) is therefore the number of negative eigenvalues of \(\Sigma(\varepsilon)\), at most the number of levels of \(b\) below \(\varepsilon\). The \(k\)-th Dirac level is thus not below the \(k\)-th level of \(b\). Hence \(F_D(\mu)\le F_C(\mu)\), and \(\mu\to0\) gives \(s_D\le s_C\).

*Strictness.* Suppose \(s_C=s_D\), which is finite. Then, as \(\mu\to0\),

\[
\mathrm{Tr}(1-\rho_\mu)(h_C+\mu)_-+\mathrm{Tr}\,\rho_\mu(h_C+\mu)_+\to0 .
\]

Both terms are nonnegative, so both vanish in the limit. The first shows that \(A\) and \(B\) map every bound state of \(h_C\) into the bound subspace of \(h_{BR}\). The second shows that they map that subspace back into \(N\), the bound subspace of \(h_C\); a zero-energy eigenstate is excluded by \(x=\langle T/e\rangle>0\). So \(N\) is invariant under \(A^2=\tfrac12(1+1/e)\), hence under all bounded functions of \(|p|\). It reduces both \(e\) and \(h_C\), and therefore also \(1/r\). Within one partial wave, \(N\) must then consist of all radial functions supported on some set of \(r\). The kernel of \(\exp(-p^2)\) is strictly positive there, so this set is empty or everything. But \(h_C\) has both bound states and a continuum, a contradiction. Hence

\[
S_C(\gamma)<S_D(\gamma),\qquad 0<\gamma<2/\pi .
\]

## (f) Evaluate both functions for \(Z=20,40,60,80\) and interpret \(Z=80\).

**Answer.** With \(1/\alpha=137.036\), the condition \(\gamma<2/\pi\) means \(Z<87.24\).

| \(Z\) | \(s_C\) | \(s_D\) | \(s_C-s_D\) | \(\zeta(3)\gamma^2\) |
|---|---|---|---|---|
| 20 | 0.0407 | 0.0183 | 0.0224 | 0.0256 |
| 40 | 0.1653 | 0.0749 | 0.0904 | 0.1024 |
| 60 | 0.4128 | 0.1754 | 0.2374 | 0.2304 |
| 80 | 1.0051 | 0.3323 | 0.6728 | 0.4097 |

At \(Z=20\) and 40 the gap is below its leading term, the direction set by the negative \(\gamma^3\) term. At \(Z=60\) and 80 it is above, so later terms outweigh that one.

For \(Z=80\), \(S_C=0.5-1.0051=-0.5051\) and \(S_D=0.5-0.3323=0.1677\). Multiplication by \(80^2=6400\) gives Scott energies of \(-3233\) and \(1073\) hartree. Their difference is \(0.67282\times6400=4306\) hartree, or 117.2 keV. These are \(Z^2\) terms within the two models, not total atomic energies; the Breit interaction, radiative corrections and nuclear size are left out.

The \(s\) waves contribute \(0.84244-0.16167=0.68077\) to \(s_C-s_D\), slightly more than the whole. For \(l=1\) the contribution is \(0.0783-0.0858=-0.0076\) from the unrounded values. The 1s bindings are 5318 hartree for Chandrasekhar and 3532 for Dirac; two electrons account for \(2\times(5317.8-3532.2)=3571\) hartree of the gap. At \(l=3\) the two contributions are 0.0141 each, near the estimate \(\gamma^2/(2\lambda^2)=0.0139\).

The theorem orders sums, not every pair of levels. The 2p binding of \(h_C\) is 842 hartree, between Dirac's 905 for 2p\(_{1/2}\) and 818 for 2p\(_{3/2}\). The traces with \(\mu=158\) hartree do follow the proof: 17674 (Dirac), 18066 (Brown-Ravenhall) and 21905 hartree (Chandrasekhar).

The Klein-Gordon replacement for \(l>6\) supplies a remainder of \(2.8\times10^{-5}\) beyond order \(\gamma^2\). At \(l=6\) this remainder differs from the directly computed one by 3%, so the replacement should not affect the digits in the table.

## Computed results

```
speed of light c = 137.035999 a.u.
critical coupling 2/pi = 0.636620, Z = 87.24
(5/4) zeta(2) = 2.056168
zeta(3) = 1.202057
(5/4) zeta(2) - zeta(3) = 0.854111
Born integral = 0.333333
1s contact coefficient 8/(3 pi) = 0.84883
  same, extrapolated from 1s levels = 0.84979
gamma = 0.01: (s_C-s_D)/(zeta(3) gamma^2) = 0.9842
  two-term prediction = 0.9830
Z, gamma, s_C, s_D, s_C-s_D, zeta(3)*gamma^2 (dimensionless)
20 0.14595 0.04072 0.01832 0.02240 0.02560
40 0.29189 0.16531 0.07492 0.09039 0.10242
60 0.43784 0.41285 0.17540 0.23745 0.23044
80 0.58379 1.00510 0.33228 0.67282 0.40967
Z = 80, contributions to s by l: l, Chandrasekhar, Dirac
0 0.84244 0.16167
1 0.07826 0.08584
2 0.02781 0.02812
3 0.01408 0.01412
Z = 80: Klein-Gordon remainder for l > 6 = 2.80e-05
  relative deviation of remainder at l = 3: 0.1046
  relative deviation at l = 6: 0.0301
Z = 80: largest defect prediction error = 1.4e-06
Z = 80 binding energies in hartree
1s Schroedinger 3200.00
1s Chandrasekhar 5317.79
1s Brown-Ravenhall 3686.45
1s Dirac 3532.19
2p Chandrasekhar 841.59
2p1/2 Dirac 904.85
2p3/2 Dirac 817.81
Z = 80 regularized traces in hartree, mu = 158.02 hartree
Chandrasekhar 21904.53
Brown-Ravenhall 18066.15
Dirac 17674.29
Z = 80 Scott coefficient 1/2-s, Chandrasekhar = -0.50510
Z = 80 Scott coefficient 1/2-s, Dirac = 0.16772
Z = 80 Scott energy, Chandrasekhar = -3232.7 hartree
Z = 80 Scott energy, Dirac = 1073.4 hartree
Dirac minus Chandrasekhar = 4306.0 hartree
  the same difference = 117.17 keV
```
